# Logarithmic Band Edge of the Nearest-Neighbour fcc s Band: verification in Python

```python
# Result under test: the nearest-neighbour fcc s band
#   E = -4 t (cx cy + cy cz + cz cx),  ci = cos(theta_i),  theta_i = k_i a / 2,  t > 0
# has its maximum 4t on whole lines X-W, and just below that edge the density of
# states per atom and spin is D = 3/(8 pi^2 t) * ln(64 t / delta), delta = 4t - E.
# Symbols: s = delta/(4t) = 1 + cx cy + cy cz + cz cx (runs from 0 to 4);
#   N(s) = fraction of all band states lying within s of the top;
#   t2 = second-neighbour hopping strength; a = cubic lattice constant.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq

pi = np.pi


def reduced_depth(cx, cy, cz):
    return 1 + cx * cy + cy * cz + cz * cx


def refined_angles(n, reach=20.0):
    """Angles in (0, pi) crowded towards both ends, with weights summing to 1."""
    step = 2 * reach / n
    xi = -reach + (np.arange(n) + 0.5) * step
    f = 1 / (1 + np.exp(-xi))
    return pi * f, f * (1 - f) * step


def fraction_of_x(s, cy, cz):
    """Exact fraction of theta_x for which the reduced depth is below s."""
    slope = cy + cz
    slope = np.where(slope == 0, 1e-300, slope)
    limit = np.clip((s - 1 - cy * cz) / slope, -1, 1)
    angle = np.arccos(limit) / pi
    return np.where(slope > 0, 1 - angle, angle)


theta_y, weight_y = refined_angles(1600)
theta_z, weight_z = refined_angles(2111)
cos_y, cos_z = np.cos(theta_y), np.cos(theta_z)


def counted_fraction(s):
    total = 0.0
    for part in np.array_split(np.arange(len(cos_y)), 8):
        block = fraction_of_x(s, cos_y[part][:, None], cos_z[None, :])
        total += weight_y[part] @ (block @ weight_z)
    return total


def formula_fraction(s):
    return 3 * s / (2 * pi**2) * (np.log(16 / s) + 1)


# --- dispersion from the explicit sum over the 12 neighbours (a = 1, t = 1)
neighbours = [np.array(v) / 2 for v in itertools.product((-1, 0, 1), repeat=3)
              if np.dot(v, v) == 2]
assert len(neighbours) == 12


def neighbour_sum_energy(k):
    return -sum(np.exp(1j * np.dot(k, r)) for r in neighbours).real


rng = np.random.default_rng(1)
for k in rng.uniform(-9, 9, (20, 3)):
    assert abs(neighbour_sum_energy(k) - 4 * (1 - reduced_depth(*np.cos(k / 2)))) < 1e-11
for eta in np.linspace(0, 1, 21):
    assert abs(neighbour_sum_energy(2 * pi * np.array([1, eta, 0])) - 4) < 1e-11

# --- no maximum away from the lines
grid = (np.arange(100) + 0.5) * pi / 100
angles = np.array(np.meshgrid(grid, grid, grid, indexing="ij")).reshape(3, -1)
depth = reduced_depth(*np.cos(angles))
assert depth.min() > 0
near = angles[:, depth < 1e-3]
assert near.shape[1] > 0
distance = np.min([np.hypot(near[i] - pi, near[j])
                   for i, j in itertools.permutations(range(3), 2)], axis=0)
assert distance.max() < 0.3

# --- cube average agrees with a mesh over the primitive reciprocal cell
n = 120
f1 = (2 * pi * (np.arange(n) + 0.50) / n)[:, None, None]
f2 = (2 * pi * (np.arange(n) + 0.23) / n)[None, :, None]
f3 = (2 * pi * (np.arange(n) + 0.71) / n)[None, None, :]
primitive_energy = -2 * (np.cos(f1) + np.cos(f2) + np.cos(f3)
                         + np.cos(f1 - f2) + np.cos(f2 - f3) + np.cos(f3 - f1))
primitive_fraction = np.mean(1 - primitive_energy / 4 < 0.3)
cube_fraction = counted_fraction(0.3)
assert abs(primitive_fraction / cube_fraction - 1) < 0.01  # finite mesh

# --- at a fixed place on the line other than X (sin(theta) nonzero) the density of
#     states is a finite step
fine_theta, fine_weight = refined_angles(20000)
slice_rows = []
for theta in (pi / 2, pi / 6, pi / 20):
    values = [fine_weight @ fraction_of_x(s, np.cos(theta), np.cos(fine_theta)) / s
              for s in (1e-4, 1e-6)]
    expected = 1 / (pi * np.sin(theta))
    assert max(abs(v / expected - 1) for v in values) < 0.01
    slice_rows.append((np.degrees(theta), values[1], expected))

# --- local volume around the crossing of two lines at X
s0, Q = 1e-4, 0.5
edge = 2 * np.sqrt(s0)


def local_height(r, q):
    return 8 * np.sqrt(max(s0 - (q * r) ** 2 / 4, 0.0))


local_volume = (dblquad(local_height, 0, edge / Q, 0, Q)[0]
                + dblquad(local_height, edge / Q, Q, 0, lambda q: edge / q)[0])
local_formula = 4 * pi * s0 * (2 * np.log(Q) - 0.5 * np.log(s0) + 0.5)
assert abs(local_volume / local_formula - 1) < 1e-4

# --- final law: amplitude, constant and slope of the logarithm
law_rows = []
for s, tolerance in ((1e-3, 0.01), (1e-5, 0.003), (1e-7, 0.003)):
    counted = counted_fraction(s)
    assert abs(counted / formula_fraction(s) - 1) < tolerance
    law_rows.append((s, counted / s, formula_fraction(s) / s))
log_slope = (law_rows[2][1] - law_rows[1][1]) / np.log(100)
assert abs(log_slope / (3 / (2 * pi**2)) - 1) < 0.01

# --- worked example: round parameters, with a lattice constant close to that of copper
#     and a mass at Gamma close to the free-electron mass
a_nm, t, t2, temperature, tau_fs = 0.36, 0.30, 0.03, 300.0, 25.0
kT = const.k * temperature / const.e
free_prefactor = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
mass_ratio = free_prefactor / (t * a_nm**2)
h = 1e-3
curvature = (neighbour_sum_energy([h, 0, 0]) - neighbour_sum_energy([0, 0, 0])) / h**2
assert abs(curvature - 1) < 1e-5  # E + 12t = t a^2 k^2 near Gamma

s_fermi = brentq(lambda s: counted_fraction(s) - 0.5, 0.2, 2.0, xtol=1e-4)
fermi_energy = 4 * t * (1 - s_fermi)


def formula_dos(delta):
    return 3 / (8 * pi**2 * t) * np.log(64 * t / delta)


dos_rows = []
for delta in (0.001, 0.010, 0.100):
    s = delta / (4 * t)
    counted = (counted_fraction(1.2 * s) - counted_fraction(0.8 * s)) / (0.4 * delta)
    dos_rows.append((1000 * delta, counted, formula_dos(delta)))
assert abs(dos_rows[0][1] / dos_rows[0][2] - 1) < 0.015  # difference quotient

thermal_dos = quad(lambda x: formula_dos(x * kT) / (4 * np.cosh(x / 2) ** 2),
                   0, 60, points=[1, 5], limit=200)[0]
thermal_formula = 3 / (16 * pi**2 * t) * (np.log(64 * t / kT)
                                        - np.log(pi / 2) + np.euler_gamma)
assert abs(thermal_dos / thermal_formula - 1) < 1e-5

# --- second-neighbour hopping: direct count on a three-dimensional grid
m = 300
c = np.cos((np.arange(m) + 0.5) * pi / m)
cy, cz = c[:, None], c[None, :]
top_t2 = 4 * t - 2 * t2
highest, plain50, split10, split50 = -np.inf, 0, 0, 0
for cx in c:
    first = 4 * t * (1 - reduced_depth(cx, cy, cz))
    both = first - 2 * t2 * (2 * (cx**2 + cy**2 + cz**2) - 3)
    highest = max(highest, both.max())
    plain50 += np.count_nonzero(first > 4 * t - 0.050)
    split10 += np.count_nonzero(both > top_t2 - 0.010)
    split50 += np.count_nonzero(both > top_t2 - 0.050)
plain50, split10, split50 = (x / m**3 for x in (plain50, split10, split50))
exact50 = counted_fraction(0.050 / (4 * t))
exact10 = counted_fraction(0.010 / (4 * t))
assert top_t2 - 0.002 < highest <= top_t2 + 1e-12
assert abs(plain50 / exact50 - 1) < 0.03  # finite grid
split_formula = (12 * (4 * pi / 3) * 0.010**1.5
                 / ((2 * pi) ** 3 * (2 * t - 4 * t2) * np.sqrt(4 * t2)))
assert abs(split10 / split_formula - 1) < 0.08  # finite grid and quartic terms
assert split50 < exact50


def second_energy(k):
    return -2 * t2 * np.sum(np.cos(k))


X, W = 2 * pi * np.array([1, 0, 0]), 2 * pi * np.array([1, 0.5, 0])
line_split = second_energy(W) - second_energy(X)
assert abs(line_split - 4 * t2) < 1e-12
free_X = free_prefactor * (X @ X) / a_nm**2
free_W = free_prefactor * (W @ W) / a_nm**2

print("GENERAL RESULTS (dimensionless)")
print(f"states with s<0.3: cube {cube_fraction:.4f}, primitive cell {primitive_fraction:.4f}")
for angle, value, expected in slice_rows:
    print(f"slice at theta={angle:.0f} deg: N/s counted {value:.4f}, formula {expected:.4f}")
print(f"local volume at X, s={s0:.0e}, Q={Q}: {local_volume:.6f}, formula {local_formula:.6f}")
for s, value, expected in law_rows:
    print(f"s={s:.0e}: N/s counted {value:.4f}, formula {expected:.4f}")
print(f"slope of N/s against ln(1/s): {log_slope:.4f}, 3/(2 pi^2) = {3/(2*pi**2):.4f}")
print("EXAMPLE")
print(f"lattice constant a = {a_nm:.2f} nm, hopping t = {t:.2f} eV")
print(f"mass at Gamma = {mass_ratio:.3f} electron masses")
print(f"band bottom = {-12*t:.2f} eV, top = {4*t:.2f} eV, width = {16*t:.2f} eV")
print(f"mean density of states = {1/(16*t):.4f} per eV, atom and spin")
print(f"half filling: s = {s_fermi:.3f}, Fermi level = {fermi_energy:.3f} eV")
print(f"edge above Fermi level = {4*t-fermi_energy:.3f} eV")
for delta, value, expected in dos_rows:
    print(f"D {delta:.0f} meV below top: counted {value:.3f}, formula {expected:.3f} /(eV atom spin)")
print("NEGLECTED EFFECTS")
print(f"temperature = {temperature:.0f} K, kT = {1000*kT:.2f} meV")
print(f"thermal mean of D at edge = {thermal_dos:.3f} /(eV atom spin)")
print(f"lifetime {tau_fs:.0f} fs (rough): hbar/tau = {const.hbar/const.e/tau_fs*1e18:.1f} meV")
print(f"second-neighbour t2 = {t2:.2f} eV: W above X by {1000*line_split:.0f} meV")
print(f"band top with t2 = {top_t2:.2f} eV")
print(f"fraction within 10 meV of top: t2=0 {exact10:.5f}, with t2 {split10:.5f}")
print(f"square-root-edge formula with t2, 10 meV: {split_formula:.5f}")
print(f"fraction within 50 meV of top: t2=0 {exact50:.4f}, with t2 {split50:.4f}")
print(f"free electron above Gamma: X {free_X:.2f} eV, W {free_W:.2f} eV")
print(f"free-electron rise from X to W = {free_W-free_X:.2f} eV")
print("every check passed")
```

Running it gives:

```
GENERAL RESULTS (dimensionless)
states with s<0.3: cube 0.2324, primitive cell 0.2323
slice at theta=90 deg: N/s counted 0.3183, formula 0.3183
slice at theta=30 deg: N/s counted 0.6366, formula 0.6366
slice at theta=9 deg: N/s counted 2.0347, formula 2.0348
local volume at X, s=1e-04, Q=0.5: 0.004673, formula 0.004673
s=1e-03: N/s counted 1.6230, formula 1.6232
s=1e-05: N/s counted 2.3229, formula 2.3231
s=1e-07: N/s counted 3.0238, formula 3.0230
slope of N/s against ln(1/s): 0.1522, 3/(2 pi^2) = 0.1520
EXAMPLE
lattice constant a = 0.36 nm, hopping t = 0.30 eV
mass at Gamma = 0.980 electron masses
band bottom = -3.60 eV, top = 1.20 eV, width = 4.80 eV
mean density of states = 0.2083 per eV, atom and spin
half filling: s = 0.771, Fermi level = 0.275 eV
edge above Fermi level = 0.925 eV
D 1 meV below top: counted 1.250, formula 1.249 /(eV atom spin)
D 10 meV below top: counted 0.960, formula 0.957 /(eV atom spin)
D 100 meV below top: counted 0.677, formula 0.666 /(eV atom spin)
NEGLECTED EFFECTS
temperature = 300 K, kT = 25.85 meV
thermal mean of D at edge = 0.427 /(eV atom spin)
lifetime 25 fs (rough): hbar/tau = 26.3 meV
second-neighbour t2 = 0.03 eV: W above X by 120 meV
band top with t2 = 1.14 eV
fraction within 10 meV of top: t2=0 0.01085, with t2 0.00125
square-root-edge formula with t2, 10 meV: 0.00122
fraction within 50 meV of top: t2=0 0.0442, with t2 0.0157
free electron above Gamma: X 11.61 eV, W 14.51 eV
free-electron rise from X to W = 2.90 eV
every check passed
```
